# Stress Intensity at a Crack Inside a Thin Bonded Layer: test program

```python
"""Crack on the midplane of a thin layer between identical thick blocks, mode I.

Result under test:  K_tip / K_remote = sqrt(Ebar_layer / Ebar_block)
for layer thickness h much smaller than the crack, plane strain.
  K_tip     stress intensity at distances from the tip far below h
  K_remote  stress intensity the load would give in a body of block material
  Ebar      E / (1 - nu^2);  J  energy release rate (J-integral)
The elastic problem is solved by biquadratic finite elements on a mesh graded
towards the tip. Its unit of length is half the layer thickness; moduli in GPa.
Only the upper half is meshed: x along the crack, tip at x = y = 0, crack x < 0.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

GROWTH = 1.5          # ratio of successive mesh coordinates
FIRST = -22           # exponent of the smallest mesh coordinate
GAUSS = [(-np.sqrt(0.6), 5 / 9), (0.0, 8 / 9), (np.sqrt(0.6), 5 / 9)]


def plane_strain_modulus(young, poisson):
    return young / (1 - poisson**2)


def isotropic_stiffness(young, poisson):
    factor = young / ((1 + poisson) * (1 - 2 * poisson))
    return factor * np.array([[1 - poisson, poisson, 0],
                              [poisson, 1 - poisson, 0],
                              [0, 0, (1 - 2 * poisson) / 2]])


def graded(last):
    return np.r_[0.0, GROWTH ** np.arange(FIRST, last + 1.0)]


def with_midpoints(corners):
    nodes = np.empty(2 * len(corners) - 1)
    nodes[::2] = corners
    nodes[1::2] = (corners[1:] + corners[:-1]) / 2
    return nodes


def shape(s):
    value = np.array([s * (s - 1) / 2, 1 - s * s, s * (s + 1) / 2])
    slope = np.array([s - 0.5, -2 * s, s + 0.5])
    return value, slope


def near_field_displacement(x, y, young, poisson):
    """Mode I displacement of a homogeneous body for K = 1."""
    r, angle = np.hypot(x, y), np.arctan2(y, x)
    kappa, shear = 3 - 4 * poisson, young / (2 * (1 + poisson))
    size = np.sqrt(r / (2 * np.pi)) / (2 * shear)
    c, s = np.cos(angle / 2), np.sin(angle / 2)
    return size * c * (kappa - 1 + 2 * s * s), size * s * (kappa + 1 - 2 * c * c)


def solve_crack(block, layer, outer_last, field=None, half_length_exponent=None,
                layer_end=np.inf):
    """field=(E, nu): semi-infinite crack, K = 1 displacements on the outer edge.
    half_length_exponent: central crack, unit tension on the top edge."""
    finite = half_length_exponent is not None
    right = graded(outer_last)
    left = graded(half_length_exponent if finite else outer_last)
    xc, yc = np.r_[-left[:0:-1], right], right
    xn, yn = with_midpoints(xc), with_midpoints(yc)
    nx, ny, rows = len(xc) - 1, len(yc) - 1, len(yn)
    ex, ey = [g.ravel() for g in np.meshgrid(np.arange(nx), np.arange(ny),
                                             indexing="ij")]
    hx, hy = np.diff(xc)[ex], np.diff(yc)[ey]
    xm, ym = xc[ex] + hx / 2, yc[ey] + hy / 2
    local = [(i, j) for i in range(3) for j in range(3)]
    conn = np.stack([(2 * ex + i) * rows + 2 * ey + j for i, j in local], axis=1)
    dofs = (2 * conn[:, :, None] + np.array([0, 1])).reshape(len(ex), 18)
    in_layer = (ym < 1) & (xm < layer_end)
    stiff = np.where(in_layer[:, None, None], layer, block)

    element = np.zeros((len(ex), 18, 18))
    points = []
    for sx, wx in GAUSS:
        for sy, wy in GAUSS:
            (fx, dx), (fy, dy) = shape(sx), shape(sy)
            gx = np.outer(dx, fy).ravel()[None, :] * (2 / hx)[:, None]
            gy = np.outer(fx, dy).ravel()[None, :] * (2 / hy)[:, None]
            strain = np.zeros((len(ex), 3, 18))
            strain[:, 0, 0::2], strain[:, 1, 1::2] = gx, gy
            strain[:, 2, 0::2], strain[:, 2, 1::2] = gy, gx
            weight = wx * wy * hx * hy / 4
            element += weight[:, None, None] * (
                strain.transpose(0, 2, 1) @ (stiff @ strain))
            points.append((gx, gy, weight, xm + sx * hx / 2, ym + sy * hy / 2))
    total = 2 * len(xn) * rows
    i = np.repeat(dofs, 18, axis=1).ravel()
    j = np.tile(dofs, (1, 18)).ravel()
    matrix = coo_matrix((element.ravel(), (i, j)), shape=(total, total)).tocsr()

    X, Y = [g.ravel() for g in np.meshgrid(xn, yn, indexing="ij")]
    fixed, disp, force = np.zeros(total, bool), np.zeros(total), np.zeros(total)
    fixed[1::2] |= (Y == 0) & (X >= 0)
    if finite:
        fixed[0::2] |= X == xn[0]
        top = np.arange(len(xn)) * rows + rows - 1
        for k, share in enumerate((1 / 6, 4 / 6, 1 / 6)):
            np.add.at(force, 2 * top[k:k + 2 * nx - 1:2] + 1, share * np.diff(xc))
    else:
        edge = (X == xn[0]) | (X == xn[-1]) | (Y == yn[-1])
        u, v = near_field_displacement(X[edge], Y[edge], *field)
        where = np.flatnonzero(edge)
        fixed[2 * where] = fixed[2 * where + 1] = True
        disp[2 * where], disp[2 * where + 1] = u, v
        disp[1::2][(Y == 0) & (X >= 0)] = 0.0
    free = np.flatnonzero(~fixed)
    load = (force - matrix @ disp)[free]
    factor = splu(matrix[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    disp[free] = factor.solve(load)

    ue = disp[dofs]
    data = []
    for gx, gy, weight, x, y in points:
        ux, uy = (gx * ue[:, 0::2]).sum(1), (gy * ue[:, 0::2]).sum(1)
        vx, vy = (gx * ue[:, 1::2]).sum(1), (gy * ue[:, 1::2]).sum(1)
        stress = np.einsum("eab,eb->ea", stiff, np.stack([ux, vy, uy + vx], 1))
        data.append(np.array([x, y, weight, ux, uy, vx, vy, *stress.T]))
    face_v = disp[2 * np.arange(0, len(xn), 2) * rows + 1]
    return dict(gauss=np.array(data), xc=xc, ny=ny, face_v=face_v)


def j_integral(sol, inner, outer):
    """J averaged over all box-shaped circuits between two half-widths."""
    x, y, w, ux, uy, vx, vy, sxx, syy, sxy = sol["gauss"].transpose(1, 0, 2)
    a, b = GROWTH**float(inner), GROWTH**float(outer)

    def ramp(s):
        return np.clip((b - s) / (b - a), 0, 1)

    def slope(s):
        return np.where((s > a) & (s < b), -1 / (b - a), 0.0)

    qx = slope(abs(x)) * np.sign(x) * ramp(y)
    qy = ramp(abs(x)) * slope(y)
    energy = (sxx * ux + syy * vy + sxy * (uy + vx)) / 2
    return 2 * np.sum(w * ((sxx * ux + sxy * vx - energy) * qx
                           + (sxy * ux + syy * vx) * qy))


def opening_coefficient(sol):
    """Limit of (face displacement)^2 / r at the tip."""
    r = -sol["xc"]
    use = (r > 0.007) & (r < 0.2)
    return np.polyfit(r[use], sol["face_v"][use]**2, 3, w=1 / r[use])[-2]


def k_from_opening(sol, ebar):
    return ebar * np.sqrt(np.pi * opening_coefficient(sol) / 8)


def k_from_stress(sol):
    """Limit of sigma_yy sqrt(2 pi r) ahead of the tip, from cell averages."""
    row = sol["gauss"][:, :, ::sol["ny"]]
    mean = (row[:, 2] * row[:, 8]).sum(0) / row[:, 2].sum(0)
    x1, x2 = sol["xc"][:-1], sol["xc"][1:]
    use = (x1 > 0.007) & (x2 < 0.2)
    x1, x2, mean = x1[use], x2[use], mean[use]
    k = mean * np.sqrt(2 * np.pi) * (x2 - x1) / (2 * (np.sqrt(x2) - np.sqrt(x1)))
    return np.polyfit((x1 + x2) / 2, k, 2)[-1]


def close(value, target, tolerance):
    return abs(value / target - 1) < tolerance


# ---- materials: rough typical values for silica and for cubic silicon (GPa)
e_layer, nu_layer = 72.0, 0.17
c11, c12, c44 = 166.0, 64.0, 80.0
bulk = (c11 + 2 * c12) / 3
shear_voigt = (c11 - c12 + 3 * c44) / 5
shear_reuss = 5 * (c11 - c12) * c44 / (4 * c44 + 3 * (c11 - c12))
shear = (shear_voigt + shear_reuss) / 2
e_block = 9 * bulk * shear / (3 * bulk + shear)
nu_block = (3 * bulk - 2 * shear) / (2 * (3 * bulk + shear))
ebar_layer = plane_strain_modulus(e_layer, nu_layer)
ebar_block = plane_strain_modulus(e_block, nu_block)
ratio = np.sqrt(ebar_layer / ebar_block)
layer = isotropic_stiffness(e_layer, nu_layer)
block = isotropic_stiffness(e_block, nu_block)
field = (e_block, nu_block)

# ---- semi-infinite crack in the oxide layer, K_remote = 1
main = solve_crack(block, layer, 18, field)
j_inside = j_integral(main, -6, -3)
j_across = j_integral(main, -1, 3)
j_far = j_integral(main, 10, 13)
k_open, k_stress = k_from_opening(main, ebar_layer), k_from_stress(main)
# tolerances: discretization and the finite outer edge, each a few parts in 1000
assert close(j_inside, j_far, 0.005) and close(j_across, j_far, 0.005)
assert close(j_far, 1 / ebar_block, 0.01)
assert close(j_inside, k_stress**2 / ebar_layer, 0.03)
assert close(k_open, ratio, 0.01) and close(k_stress, ratio, 0.02)

# ---- stiff layer: the tip must be loaded more than the remote field
e_stiff, nu_stiff = 4 * e_block, 0.30
ebar_stiff = plane_strain_modulus(e_stiff, nu_stiff)
stiff_case = solve_crack(block, isotropic_stiffness(e_stiff, nu_stiff), 18, field)
k_stiff, ratio_stiff = (k_from_opening(stiff_case, ebar_stiff),
                        np.sqrt(ebar_stiff / ebar_block))
assert close(k_stiff, ratio_stiff, 0.01)

# ---- layer that ends ahead of the tip: J must no longer be conserved
end_position = GROWTH
ended = solve_crack(block, layer, 18, field, layer_end=end_position)
j_ended = j_integral(ended, -6, -3) / j_integral(ended, 10, 13)
assert abs(j_ended - 1) > 0.03

# ---- finite cracks: the law is a limit for thin layers
# (the short-crack deviation comes out about 0.3 percentage points above that
# of an unbounded body)
deviation, slenderness = {}, {}
for name, exponent in (("short", 5), ("long", 15)):
    half = GROWTH**exponent
    plain = solve_crack(block, block, exponent + 6, half_length_exponent=exponent)
    sandwich = solve_crack(block, layer, exponent + 6, half_length_exponent=exponent)
    k_plain = k_from_opening(plain, ebar_block)
    assert close(k_plain, np.sqrt(np.pi * half), 0.02)
    deviation[name] = k_from_opening(sandwich, ebar_layer) / k_plain / ratio - 1
    slenderness[name] = half / 2
assert abs(deviation["long"]) < 0.01
assert abs(deviation["long"]) < abs(deviation["short"]) / 3

# ---- anisotropic silicon: crack on (001), growth along [110]
d = np.eye(3)
cubic = (c12 * np.einsum("ij,kl->ijkl", d, d)
         + c44 * (np.einsum("ik,jl->ijkl", d, d) + np.einsum("il,jk->ijkl", d, d))
         + (c11 - c12 - 2 * c44) * np.einsum("ai,aj,ak,al->ijkl", d, d, d, d))
axes = np.array([[1, 1, 0], [0, 0, np.sqrt(2)], [1, -1, 0]]) / np.sqrt(2)
turned = np.einsum("ai,bj,ck,dl,ijkl->abcd", axes, axes, axes, axes, cubic)
pairs = [(0, 0), (1, 1), (0, 1)]
silicon = np.array([[turned[p + q] for q in pairs] for p in pairs])
s = np.linalg.inv(silicon)
ebar_cubic = 1 / (np.sqrt(s[0, 0] * s[1, 1] / 2) * np.sqrt(
    np.sqrt(s[1, 1] / s[0, 0]) + (2 * s[0, 1] + s[2, 2]) / (2 * s[0, 0])))
crystal = solve_crack(silicon, silicon, 18, field)
ebar_measured = 8 * j_integral(crystal, -6, -3) / (np.pi * opening_coefficient(crystal))
assert close(ebar_measured, ebar_cubic, 0.01)
ratio_cubic = np.sqrt(ebar_layer / ebar_cubic)

# ---- worked example in SI units
thickness = 500e-9                       # m
half_length = thickness * slenderness["long"]
k_critical = 0.75e6                      # Pa sqrt(m), rough toughness of silica
strength = 10e9                          # Pa, rough cohesive strength of silica
k_remote = k_critical / ratio
release = k_critical**2 / (ebar_layer * 1e9)
release_naive = k_critical**2 / (ebar_block * 1e9)
tension = k_remote / np.sqrt(np.pi * half_length)
zone = np.pi / 8 * (k_critical / strength)**2
# closing tractions over the zone must cancel the applied stress intensity
closing = quad(lambda t: 2 * strength * np.sqrt(2 / np.pi), 0, np.sqrt(zone))[0]
assert close(closing, k_critical, 1e-9)
assert zone < 0.05 * thickness
ev = constants.e
k_unit = ev / constants.angstrom**2.5    # one eV/angstrom^(5/2) in Pa sqrt(m)
g_unit = ev / constants.angstrom**2      # one eV/angstrom^2 in J/m^2

print("INPUTS (rough typical values)")
print(f"oxide Young modulus, Poisson ratio: {e_layer:.0f} GPa, {nu_layer:.2f}")
print(f"silicon C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"layer thickness h: {thickness*1e9:.0f} nm")
print(f"crack half-length a: {half_length*1e9:.0f} nm")
print(f"oxide toughness (critical K_tip): {k_critical/1e6:.2f} MPa sqrt(m)")
print(f"oxide cohesive strength: {strength/1e9:.0f} GPa")
print("MODULI AND RATIO")
print(f"silicon averaged E, nu: {e_block:.1f} GPa, {nu_block:.3f}")
print(f"Ebar layer: {ebar_layer:.2f} GPa")
print(f"Ebar block: {ebar_block:.2f} GPa")
print(f"Ebar_layer/Ebar_block: {ratio**2:.4f}")
print(f"K_tip/K_remote, formula: {ratio:.4f}")
print("FINITE-ELEMENT TESTS (semi-infinite crack)")
print(f"K_tip/K_remote from crack opening: {k_open:.4f}")
print(f"K_tip/K_remote from stress ahead: {k_stress:.4f}")
print(f"J*Ebar_block/K_remote^2, circuits inside layer: {j_inside*ebar_block:.4f}")
print(f"same, circuits crossing the interfaces: {j_across*ebar_block:.4f}")
print(f"same, far circuits: {j_far*ebar_block:.4f}")
print(f"stiff layer, Ebar ratio: {ebar_stiff/ebar_block:.3f}")
print(f"stiff layer K ratio, formula: {ratio_stiff:.4f}")
print(f"stiff layer K ratio, finite elements: {k_stiff:.4f}")
print(f"layer ending {end_position/2:.2f} h ahead of tip: J_tip/J_far = {j_ended:.4f}")
print("FRACTURE IF THE CRACK STAYS IN THE OXIDE")
print(f"K_remote at fracture: {k_remote/1e6:.3f} MPa sqrt(m)")
print(f"  = {k_remote/k_unit:.3f} eV/angstrom^(5/2)")
print(f"energy release rate at fracture: {release:.2f} J/m^2")
print(f"  = {release/g_unit:.3f} eV/angstrom^2")
print(f"release rate if K_remote were taken as K_tip: {release_naive:.2f} J/m^2")
print(f"remote tension at fracture: {tension/1e6:.1f} MPa")
print("NEGLECTED EFFECTS")
for name in ("short", "long"):
    print(f"a/h = {slenderness[name]:.1f}: K ratio differs from formula by "
          f"{100*deviation[name]:+.2f} %")
print(f"Ebar of cubic silicon, (001) crack along [110]: {ebar_cubic:.2f} GPa")
print(f"same from finite elements: {ebar_measured:.2f} GPa")
print(f"K ratio with cubic silicon: {ratio_cubic:.4f}")
print(f"change of K ratio by anisotropy, this orientation: {100*(ratio_cubic/ratio-1):+.2f} %")
print(f"cohesive zone length: {zone*1e9:.2f} nm")
print(f"cohesive zone / layer thickness: {zone/thickness:.4f}")
print("every check passed")
```

Printed output:

```
INPUTS (rough typical values)
oxide Young modulus, Poisson ratio: 72 GPa, 0.17
silicon C11, C12, C44: 166, 64, 80 GPa
layer thickness h: 500 nm
crack half-length a: 109473 nm
oxide toughness (critical K_tip): 0.75 MPa sqrt(m)
oxide cohesive strength: 10 GPa
MODULI AND RATIO
silicon averaged E, nu: 163.3 GPa, 0.222
Ebar layer: 74.14 GPa
Ebar block: 171.76 GPa
Ebar_layer/Ebar_block: 0.4317
K_tip/K_remote, formula: 0.6570
FINITE-ELEMENT TESTS (semi-infinite crack)
K_tip/K_remote from crack opening: 0.6560
K_tip/K_remote from stress ahead: 0.6558
J*Ebar_block/K_remote^2, circuits inside layer: 0.9972
same, circuits crossing the interfaces: 0.9972
same, far circuits: 0.9972
stiff layer, Ebar ratio: 4.178
stiff layer K ratio, formula: 2.0441
stiff layer K ratio, finite elements: 2.0471
layer ending 0.75 h ahead of tip: J_tip/J_far = 0.8147
FRACTURE IF THE CRACK STAYS IN THE OXIDE
K_remote at fracture: 1.142 MPa sqrt(m)
  = 0.712 eV/angstrom^(5/2)
energy release rate at fracture: 7.59 J/m^2
  = 0.474 eV/angstrom^2
release rate if K_remote were taken as K_tip: 3.27 J/m^2
remote tension at fracture: 61.6 MPa
NEGLECTED EFFECTS
a/h = 3.8: K ratio differs from formula by +7.46 %
a/h = 218.9: K ratio differs from formula by +0.26 %
Ebar of cubic silicon, (001) crack along [110]: 167.39 GPa
same from finite elements: 167.43 GPa
K ratio with cubic silicon: 0.6655
change of K ratio by anisotropy, this orientation: +1.30 %
cohesive zone length: 2.21 nm
cohesive zone / layer thickness: 0.0044
every check passed
```
